# Why a Larger Active Space Can Worsen an Excitation Energy

**Q.** I need a vertical excitation energy from CASSCF. My rule is to make the active space as large as I can afford. CASSCF is variational, so each enlargement brings me closer to full CI, and the excitation energy must improve too. Is there anything wrong with that?

**A.** The first half holds under conditions; the second does not follow from it. Let us fix what is compared. CAS(\(n,m\)) means \(n\) electrons distributed in all possible ways over \(m\) active orbitals. The other orbitals are doubly occupied or empty, and all orbitals are optimized. I take a separate calculation for each state, each state being the lowest of its spin and spatial symmetry, and I assume that the global minimum is found. When the orbitals are symmetry-adapted, the irreps of the active orbitals count as part of the definition of the space, and "global" means global for that fixed list of irreps. The one-electron basis and the geometry stay fixed.

Suppose space \(B\) is obtained from \(A\) by activating one more orbital. If that orbital was empty, every wave function of type \(A\) is also of type \(B\), with the new orbital unoccupied. If it was doubly occupied, it brings its two electrons along, and every wave function of type \(A\) is again of type \(B\), with the new orbital full. A minimum over a larger set cannot be higher, and full CI contains both sets:

\[
E_{\rm FCI}\le E(B)\le E(A).
\]

This holds for each state separately. It can fail in practice if an optimization stops in a local minimum. In a state-averaged calculation the minimized quantity is the weighted average, so the average is what this argument covers; one root may rise while another falls further.

**Q.** Both states approach full CI from above, then. Why does their difference not approach it as well?

**A.** Write the errors relative to full CI as \(\varepsilon_S\ge 0\) for a singlet ground state and \(\varepsilon_T\ge 0\) for a triplet excited state. The error of the gap \(E_T-E_S\) is

\[
\delta=(E_T-E_S)-(E_T^{\rm FCI}-E_S^{\rm FCI})=\varepsilon_T-\varepsilon_S .
\]

It is a difference of non-negative numbers and can have either sign. Let the enlargement lower the two energies by \(g_S\ge0\) and \(g_T\ge0\). The new errors are \(\varepsilon_S-g_S\) and \(\varepsilon_T-g_T\), so

\[
\delta'=(\varepsilon_T-g_T)-(\varepsilon_S-g_S)=\delta+g_S-g_T .
\]

The gap gets worse when \(|\delta+g_S-g_T|>|\delta|\). Nothing in the variational principle forbids this. At full CI both errors vanish and so does \(\delta\), but the way there need not be monotonic.

**Q.** That is a logical possibility. Does it happen in a molecule, with an orbital that a sensible person would add?

**A.** Take F\(_2\) at a bond length of 1.40 Å in the STO-3G basis. It has 18 electrons in 10 orbitals, so full CI is easy. The basis is far too small to predict a measured spectrum, but the question concerns the active space, and full CI in the same basis is the right reference for that.

The excitation is \(\pi^*\to\sigma^*\), to the \(x\) component of the \(^3\Pi_u\) state. I keep the orbitals adapted to the \(D_{2h}\) symmetry, and both states use the same fixed list of irreps for the active orbitals. The obvious first choice is CAS(2,2) with the orbital the electron leaves, \(\pi_{g,x}\), and the one it enters, \(\sigma_u\). Which orbital would you add next?

**Q.** The bonding \(\sigma_g\). The bond in F\(_2\) is weak, and \(\sigma_g\) is the partner of \(\sigma_u\).

**A.** That gives CAS(4,3). Its effect can be understood before looking at numbers, because 18 electrons in 10 orbitals are the same problem as two holes in a filled set. Let \(|\Phi\rangle\) have all 10 orbitals doubly occupied. With real orbitals and \(P=(p,\sigma)\) for orbital and spin, the Hamiltonian is

\[
H=E_{\rm nuc}+\sum_{pq\sigma}h_{pq}a^\dagger_{p\sigma}a_{q\sigma}
+\tfrac12\sum_{pqrs,\sigma\tau}(pq|rs)\,a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}.
\]

Since \(a^\dagger_P|\Phi\rangle=0\), we move creation operators to the right with \(a^\dagger_Pa_Q=\delta_{PQ}-a_Qa^\dagger_P\). For the product of four operators,

\[
\begin{aligned}
a^\dagger_Pa^\dagger_Ra_Sa_Q
&=\delta_{RS}\,a^\dagger_Pa_Q-(a^\dagger_Pa_S)(a^\dagger_Ra_Q)\\
&=\delta_{RS}\delta_{PQ}-\delta_{PS}\delta_{RQ}
-\delta_{RS}a_Qa^\dagger_P-\delta_{PQ}a_Sa^\dagger_R\\
&\quad+\delta_{PS}a_Qa^\dagger_R+\delta_{RQ}a_Sa^\dagger_P
+a_Sa_Qa^\dagger_Pa^\dagger_R .
\end{aligned}
\]

The two terms with \(\delta_{RS}\) and \(\delta_{PQ}\) alone become equal after relabelling, which cancels the factor \(\tfrac12\); the free spin sum gives a factor 2. The two exchange terms are also equal, but their spins are tied together, so there is no factor 2. Hence

\[
H=E_0-\sum_{pq\sigma}F_{pq}\,a_{q\sigma}a^\dagger_{p\sigma}
+\tfrac12\sum_{pqrs,\sigma\tau}(pq|rs)\,a_{s\tau}a_{q\sigma}a^\dagger_{p\sigma}a^\dagger_{r\tau},
\]

\[
F_{pq}=h_{pq}+\sum_k\left[2(pq|kk)-(pk|kq)\right],
\]

where \(E_0\) is the energy of \(|\Phi\rangle\). Now act on \(|rs\rangle=a_{r\alpha}a_{s\beta}|\Phi\rangle\), which has an alpha hole in \(r\) and a beta hole in \(s\). In the one-hole term, \(a^\dagger_{p\alpha}\) can only refill \(r\), and \(a_{q\alpha}\) then puts the hole in \(q\); the beta hole behaves likewise. In the last term the two assignments of \(\alpha,\beta\) to \(\sigma,\tau\) are equal and cancel the \(\tfrac12\). Refilling both holes gives one minus sign, and ordering the new pair as alpha before beta gives another, so the sign is positive:

\[
\langle pq|H|rs\rangle=E_0\,\delta_{pr}\delta_{qs}-F_{pr}\delta_{qs}-\delta_{pr}F_{qs}+(pr|qs).
\]

Holes have one-particle energies of reversed sign, and they repel each other as electrons do.

**Q.** So the wave function is just a matrix?

**A.** Yes: \(\Psi=\sum_{pq}D_{pq}\,a_{p\alpha}a_{q\beta}|\Phi\rangle\). Its symmetry under transposition gives the spin. Apply \(S_+=\sum_k a^\dagger_{k\alpha}a_{k\beta}=-\sum_k a_{k\beta}a^\dagger_{k\alpha}\). The creation operator refills the alpha hole, so \(k=p\) and

\[
S_+\Psi=-\sum_{pq}D_{pq}\,a_{p\beta}a_{q\beta}|\Phi\rangle .
\]

The operator product changes sign when \(p\) and \(q\) are exchanged. The sum therefore vanishes when \(D\) is symmetric, and a state with \(M_S=0\) and \(S_+\Psi=0\) is a singlet. Antisymmetric matrices form the orthogonal complement. Two spin-½ holes with \(M_S=0\) can be only singlet or triplet, so these are the triplets.

Next, the active space. With two holes in total and \(m\) active orbitals holding \(2m-2\) electrons, the remaining \(10-m\) orbitals are all doubly occupied. The holes are therefore confined to the active orbitals. If the columns of \(X\) hold the coefficients of these orthonormal orbitals,

\[
D=XAX^{T},
\]

with \(A\) an \(m\times m\) matrix of the same transposition symmetry as \(D\). CASSCF minimizes the energy over both \(X\) and \(A\).

**Q.** And what does a third orbital do?

**A.** For the triplet, nothing. A real antisymmetric \(3\times3\) matrix has the form \(A_{ij}=\sum_k\epsilon_{ijk}w_k\), with some vector \(w\). Rotate the active orbitals so that \(w\) points along the third. What remains is \(A_{12}=-A_{21}=|w|\), and the third row and column are zero. The third orbital holds no hole; it is doubly occupied. Each triplet function of three active orbitals is thus already a function of two, so \(E_T(3)\ge E_T(2)\). Monotonicity gives \(E_T(3)\le E_T(2)\). The two are equal, and \(g_T=0\).

**Q.** You rotated the orbitals freely, but you promised to keep them symmetry-adapted.

**A.** The conclusion survives. An allowed pair of orbitals must have the symmetry product of the state. The irreps of \(D_{2h}\) are one-dimensional, so the irrep of one orbital fixes that of its partner. If orbital 1 can pair with both 2 and 3, then 2 and 3 belong to the same irrep and may be mixed into a single partner. They cannot pair with each other, since their product is totally symmetric and the state is not. If just one pair is allowed, there is nothing to mix.

Your \(\sigma_g\) is the second case: it forms no pair of the right symmetry with \(\pi_{g,x}\) or \(\sigma_u\). A second \(\sigma_u\) orbital would be the first case. It does add determinants of the right symmetry, yet the optimized triplet energy is again \(-195.8105\) hartree, the CAS(2,2) value.

For the singlet, \(A\) is symmetric and can have rank 3. There \(\sigma_g\) brings in the configuration with both holes in \(\sigma_g\).

**Q.** Then the gap must go up by whatever the ground state gains. But that could still be an improvement, if the gap was too small before.

**A.** It could, and this is where numbers are needed. With \(g_T=0\) we have \(\delta'=\delta+g_S\). For negative \(\delta\), the error grows in magnitude when \(g_S>2|\delta|\). Errors relative to full CI, in millihartree:

| Space | \(\varepsilon_S\) | \(\varepsilon_T\) |
|---|---|---|
| CAS(2,2) | 77.3 | 70.1 |
| CAS(4,3) | 3.4 | 70.1 |

In CAS(2,2), \(\delta=70.1-77.3=-7.2\) millihartree, or \(-0.20\) eV. The singlet gains \(g_S=73.9\) millihartree, far more than \(2|\delta|=14.5\). The new error is \(\delta'=-7.2+73.9=66.7\) millihartree, or \(+1.82\) eV. The full CI gap is 4.61 eV; CAS(2,2) gives 4.41 eV and CAS(4,3) gives 6.43 eV.

The size of this jump depends on the fixed irreps. The pair \(\pi_{g,x},\sigma_u\) is not the best pair for the singlet: CAS(2,2) with \(\sigma_g,\sigma_u\) active has \(\varepsilon_S=4.5\) millihartree, and an optimization without symmetry can slide into that solution. If the singlet uses this pair, the CAS(2,2) gap error is already \(70.1-4.5=65.6\) millihartree, or \(+1.78\) eV. The step to CAS(4,3) still makes it worse, but only by about 0.03 eV.

**Q.** So the smaller calculation was the better one?

**A.** Its gap was better, by cancellation. Neither state was well described: each was wrong by about 2 eV, in the same direction. Adding \(\sigma_g\) cured one state and left the other as it was.

**Q.** What is the triplet missing, physically?

**A.** The same thing that the singlet was missing: the correlation that keeps one hole on each atom. Use one \(\sigma\) and one \(\pi_x\) orbital on each of the atoms \(a\) and \(b\), and neglect their overlap:

\[
\sigma_{g}=\frac{\sigma_a+\sigma_b}{\sqrt2},\quad
\sigma_{u}=\frac{\sigma_a-\sigma_b}{\sqrt2},\quad
\pi_{u}=\frac{\pi_a+\pi_b}{\sqrt2},\quad
\pi_{g}=\frac{\pi_a-\pi_b}{\sqrt2}.
\]

Let \(v\wedge w\) stand for the antisymmetric hole pair \(vw^T-wv^T\). Multiplying out,

\[
\begin{aligned}
\sigma_u\wedge\pi_g&=\tfrac12\left[\sigma_a\wedge\pi_a+\sigma_b\wedge\pi_b-\sigma_a\wedge\pi_b-\sigma_b\wedge\pi_a\right],\\
\sigma_g\wedge\pi_u&=\tfrac12\left[\sigma_a\wedge\pi_a+\sigma_b\wedge\pi_b+\sigma_a\wedge\pi_b+\sigma_b\wedge\pi_a\right].
\end{aligned}
\]

The first two terms in each line have both holes on one atom, which is F\(^+\)F\(^-\). They carry half the weight. Subtracting the second line from the first removes them:

\[
\sigma_u\wedge\pi_g-\sigma_g\wedge\pi_u=-\left(\sigma_a\wedge\pi_b+\sigma_b\wedge\pi_a\right).
\]

The singlet works the same way. The matrix \(\sigma_u\sigma_u^T\) is half ionic, and

\[
\sigma_u\sigma_u^T-\sigma_g\sigma_g^T=-\left(\sigma_a\sigma_b^T+\sigma_b\sigma_a^T\right)
\]

has one hole on each atom. Equal amplitudes of the two terms in each combination are the limit of separated atoms. At 1.40 Å the mixing is partial: in full CI, the \(\sigma_g\pi_u\) pairs have weight 0.088 in the triplet, and the pairs with both holes in \(\sigma_g\) orbitals have weight 0.061 in the singlet.

So the singlet needs \(\sigma_g\), whereas the triplet needs \(\sigma_g\) and \(\pi_{u,x}\) together. Either one alone is a third orbital and gives the triplet nothing.

**Q.** Then CAS(6,4), with \(\pi_{u,x}\) added, should repair the gap.

**A.** It does, and in this basis it makes the triplet exact. The 10 orbitals are three \(\sigma_g\), three \(\sigma_u\), and one each of \(\pi_{u,x},\pi_{u,y},\pi_{g,x},\pi_{g,y}\). The symmetry of our triplet admits just two kinds of hole pair, \(\sigma_u\) with \(\pi_{g,x}\) and \(\sigma_g\) with \(\pi_{u,x}\). In the first kind, the three \(\sigma_u\) orbitals all share the same partner, so they combine into one vector \(u\); in the second, the three \(\sigma_g\) combine into one vector \(g\). The full CI triplet is therefore

\[
D=u\wedge\pi_{g,x}+g\wedge\pi_{u,x},
\]

which needs four orbitals. A larger basis, with several \(\pi\) orbitals per irrep, would not allow this reduction.

From CAS(4,3) to CAS(6,4) the triplet gains its full 70.1 millihartree and the singlet just 0.1. The gap error becomes \(0-3.3=-3.3\) millihartree, or \(-0.09\) eV. Adding the \(y\) partners \(\pi_{u,y}\) and \(\pi_{g,y}\) gives CAS(10,6) and an error of \(-0.06\) eV. That step also treats \(x\) and \(y\) alike, which the ground state requires and the smaller spaces do not.

**Q.** So from there on my rule works?

**A.** Here, yes, for spaces that contain CAS(6,4). Once \(\varepsilon_T=0\) it stays zero, and \(\delta=-\varepsilon_S\), whose magnitude cannot grow. The rule holds because one state is already exact. With errors left in both states, that protection is gone.

**Q.** Looking at the figures, I am tempted by CAS(2,2). It is cheap and its error is 0.2 eV. Could I rely on the cancellation?

**A.** Change the bond length and see. Gaps and gap errors in eV:

| \(R\) (Å) | Full CI gap | (2,2) | (4,3) | (6,4) |
|---|---|---|---|---|
| 1.20 | 8.89 | −0.18 | +0.87 | −0.10 |
| 1.40 | 4.61 | −0.20 | +1.82 | −0.09 |
| 1.60 | 2.20 | −0.26 | +3.16 | −0.06 |
| 2.00 | 0.33 | −0.76 | +5.94 | −0.01 |

At 2.00 Å the CAS(2,2) gap is \(0.326-0.763\approx-0.44\) eV: the triplet lies below the singlet, which is the wrong order. This holds for the fixed pair \(\pi_{g,x},\sigma_u\); with \(\sigma_g,\sigma_u\) for the singlet, the gap error is \(+5.94\) eV instead. The cancellation has no principle behind it that would keep it in place.

The growth of the CAS(4,3) error fits the formulas above. As the atoms separate, the singlet can remove its ionic half and the triplet cannot.

**Q.** Could the triplet not avoid this by localizing its orbitals, with one hole in \(\sigma_a\) and the other in \(\pi_b\)?

**A.** If inversion symmetry were given up, it could: \(\sigma_a\wedge\pi_b\) is a single pair without ionic terms. The triplet errors quoted here belong to symmetry-adapted orbitals, and broken-symmetry solutions lie lower: without symmetry the CAS(2,2) triplet error falls from 70.1 to 42.5 millihartree or less at 1.40 Å, and to about 3 millihartree at 2.00 Å. The rank argument does not depend on this choice. With or without symmetry, a third active orbital gives the two-hole triplet no energy at its global minimum.

**Q.** How much of this carries over to molecules that do not have two holes?

**A.** The relation \(\delta'=\delta+g_S-g_T\) is general. The strict result \(g_T=0\) for a third active orbital needs two holes, or two electrons, only within the active space. In any molecule and basis, a CAS(4,3) triplet has two holes among three active orbitals, so the antisymmetric \(3\times3\) matrix leaves one orbital doubly occupied; in CAS(2,3) the same argument, applied to the electrons, leaves one orbital empty. Either way the triplet keeps its CAS(2,2) energy. What is special to our example is that full CI itself has only two holes and that each \(\pi\) irrep contains only one orbital; together these made the CAS(6,4) triplet exact. When the active space holds more than two electrons and more than two holes, this argument no longer applies, and an added orbital can lower both states, by amounts that nothing forces to be equal.

**Q.** Then what should replace my rule?

**A.** Ask of each new orbital what it does for each state. Here the configurations gave the answer: \(\sigma_g\) completes the singlet, but the triplet also needs \(\pi_u\), so the two belong in the active space together. Then follow the gap itself through several such balanced enlargements. A falling total energy shows that a state has improved; it does not show that the difference has.

**Q.** And how far can I trust the CASSCF energies you quoted, given your condition about global minima?

**A.** For 1.40 Å, the numerical check compares the standard CASSCF energies of the four spaces with a separate minimization of the two-hole energy from several starting points, and they agree within 2 microhartree. Both calculations fix the irreps of the active orbitals, so the agreement supports the minima under that constraint, without proving them global there. Outside it, lower CAS(2,2) solutions exist for both states, as noted above. At that bond length the full CI energies are also tested against a general determinant code. For the other bond lengths, both the full CI and the CASSCF values come from the two-hole Hamiltonian alone.

## Computed results

```
F2, STO-3G, bond length 1.40 angstrom, 18 electrons, 10 orbitals
RHF energy: -195.970461 hartree
full CI singlet energy: -196.050021 hartree
full CI triplet energy: -195.880573 hartree
full CI gap: 0.169449 hartree = 4.611 eV
lowest triplet of any symmetry: -195.880573 hartree
CAS(2,2) E_S, E_T: -195.972673, -195.810459 hartree
CAS(2,2) errors of E_S, E_T: 77.348, 70.113 millihartree
CAS(2,2) gap, gap error: 4.414, -0.197 eV
CAS(4,3) E_S, E_T: -196.046613, -195.810459 hartree
CAS(4,3) errors of E_S, E_T: 3.409, 70.113 millihartree
CAS(4,3) gap, gap error: 6.426, +1.815 eV
CAS(6,4) E_S, E_T: -196.046698, -195.880573 hartree
CAS(6,4) errors of E_S, E_T: 3.323, 0.000 millihartree
CAS(6,4) gap, gap error: 4.521, -0.090 eV
CAS(10,6) E_S, E_T: -196.047783, -195.880573 hartree
CAS(10,6) errors of E_S, E_T: 2.238, 0.000 millihartree
CAS(10,6) gap, gap error: 4.550, -0.061 eV
singlet gain from adding sigma_g: 73.939 millihartree = 2.012 eV
triplet energy with second sigma_u as third orbital: -195.810459 hartree
full CI triplet weight, holes sigma_u pi_g: 0.9122
full CI triplet weight, holes sigma_g pi_u: 0.0878
full CI singlet weight, both holes sigma_u: 0.9368
full CI singlet weight, both holes sigma_g: 0.0612
R = 1.20 angstrom: full CI gap 8.891 eV; gap errors (2,2) -0.178, (4,3) +0.865, (6,4) -0.104 eV
R = 1.60 angstrom: full CI gap 2.205 eV; gap errors (2,2) -0.258, (4,3) +3.160, (6,4) -0.061 eV
R = 2.00 angstrom: full CI gap 0.326 eV; gap errors (2,2) -0.763, (4,3) +5.940, (6,4) -0.015 eV
```
